# Why a Partially Stripped Fast Ion Stops Like a Larger Charge: verification in Python

```python
"""Effective stopping charge of a partially stripped ion (Brandt-Kitagawa cloud).

Result under test, Hartree atomic units:
  Zeff^2 = S_ion / S_unit_charge = average of Z_k^2,  Z_k = Z - N/(1 + k^2 Lam^2),
so Q < Zeff < Z for 0 < N <= Z, in first-order response with a frozen cloud.
Z: nuclear charge, N: bound electrons, Q = Z - N: net charge, Lam: cloud length,
v: ion speed, k: wavenumber (momentum transfer), b: impact parameter,
wp, kF: plasma frequency and Fermi wavenumber of the valence electron gas.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k1 as bessel_k1, spherical_jn, spherical_yn
from pyscf import gto, scf

pc = sc.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR_NM = pc["Bohr radius"][0] * 1e9
PI = np.pi

# ---------------- inputs: boron-11 in silicon ----------------
Z, N = 5, 2
Q = Z - N
energy_MeV, mass_u = 3.0, 11.009
lattice_nm = pc["lattice parameter of silicon"][0] * 1e9
mass_au = mass_u * sc.atomic_mass / sc.m_e


def speed(e_MeV):
    return np.sqrt(2 * e_MeV * 1e6 / HARTREE_EV / mass_au)


v = speed(energy_MeV)
density = 32 / (lattice_nm / BOHR_NM) ** 3
wp = np.sqrt(4 * PI * density)
kF = (3 * PI**2 * density) ** (1 / 3)

# ---------------- size of the cloud from the energy ----------------
# energy coefficients for one electron and Lam = 1, from the density itself
rho1 = lambda r: np.exp(-r) / (4 * PI * r)
c_kin = 0.3 * (3 * PI**2) ** (2 / 3) * quad(
    lambda r: 4 * PI * r**2 * rho1(r) ** (5 / 3), 0, 50)[0]
c_nuc = quad(lambda r: 4 * PI * r * rho1(r), 0, 50)[0]
enclosed = lambda r: quad(lambda s: 4 * PI * s**2 * rho1(s), 0, r)[0]
c_ee = quad(lambda r: 4 * PI * r * rho1(r) * enclosed(r), 0, 50)[0]
assert abs(c_nuc - 1) < 1e-6 and abs(c_ee - 0.25) < 1e-6


def minimum(z, n, w):
    f = lambda s: c_kin * n**(5/3) / s**2 - c_nuc*z*n/s + w*c_ee*n**2/s
    return minimize_scalar(f, bounds=(0.01, 5), method="bounded",
                           options={"xatol": 1e-9})


w_ee = brentq(lambda w: minimum(1, 1.01, w).fun - minimum(1, 0.99, w).fun, 0.1, 1)
assert abs(w_ee - 4 / 7) < 1e-3


def cloud_length(z, n):
    return 2 * c_kin * n ** (2 / 3) / (z - n / 7)


Lam = cloud_length(Z, N)
assert abs(minimum(Z, N, w_ee).x / Lam - 1) < 1e-3

# form factor from the density
for k in (0.5, 2.0, 6.0):
    f = quad(lambda r: 4 * PI * r**2 * N * rho1(r / Lam) / Lam**3
             * np.sin(k * r) / (k * r), 0, 40 * Lam, limit=300)[0]
    assert abs(f - N / (1 + (k * Lam) ** 2)) < 1e-6


# ---------------- closed form of the stopping integral ----------------
def limits(speed_, w0, beta2):
    a = speed_**2 - beta2
    k_hi = np.sqrt(2 * (a + np.sqrt(a**2 - w0**2)))
    return 2 * w0 / k_hi, k_hi


def ion_log(z, n, lam, ka, kb):
    """Integral of Z_k^2 dk/k from ka to kb."""
    q, ua, ub = z - n, (ka * lam) ** 2, (kb * lam) ** 2
    return (q**2 * np.log(kb / ka) + 0.5 * (z**2 - q**2) * np.log((1+ub)/(1+ua))
            - 0.5 * n**2 * (1 / (1 + ua) - 1 / (1 + ub)))


beta2 = 0.6 * kF**2
k_lo, k_hi = limits(v, wp, beta2)
L = np.log(k_hi / k_lo)


def z_eff(z, n, lam, ka=k_lo, kb=k_hi):
    return np.sqrt(ion_log(z, n, lam, ka, kb) / np.log(kb / ka))


Zeff = z_eff(Z, N, Lam)
gap = lambda k: np.sqrt(wp**2 + beta2 * k**2 + k**4 / 4) - k * v
root_lo, root_hi = brentq(gap, 1e-3, 2), brentq(gap, 2, 20)
Zk = lambda k: Z - N / (1 + (k * Lam) ** 2)
direct = quad(lambda t: Zk(np.exp(t)) ** 2, np.log(root_lo), np.log(root_hi))[0]
assert abs(direct / ion_log(Z, N, Lam, k_lo, k_hi) - 1) < 1e-7
S_ion = wp**2 / v**2 * Zeff**2 * L * HARTREE_EV / BOHR_NM
S_point = wp**2 / v**2 * Q**2 * L * HARTREE_EV / BOHR_NM

# ---------------- full Lindhard response as an independent medium ----------------
nodes, weights = np.polynomial.legendre.leggauss(160)


def gauss(func, a, b):
    x = 0.5 * (b - a) * nodes + 0.5 * (a + b)
    return 0.5 * (b - a) * np.sum(weights * func(x))


def lindhard(k, w):
    z, u = k / (2 * kF), w / (k * kF)
    g = lambda x: (1 - x**2) * np.log(np.abs((x + 1) / (x - 1)))
    re = 0.5 + (g(z - u) + g(z + u)) / (8 * z)
    im = np.where(z + u < 1, PI * u / 2,
                  np.where(np.abs(z - u) < 1, PI * (1 - (z-u)**2) / (8*z), 0))
    return 1 + (re + 1j * im) / (PI * kF * z**2)


def pair_weight(k):
    """Integral of w Im(-1/eps) over electron-hole pairs with w < k v."""
    top = min(k * v, k**2 / 2 + k * kF)
    f = lambda w: w * np.imag(-1 / lindhard(k, w))
    edge = abs(k * kF - k**2 / 2)
    if k < 2 * kF:
        return gauss(f, 0, edge) + gauss(f, edge, top)
    return gauss(f, edge, top) if top > edge else 0.0


full = PI * wp**2 / 2
for k in (2.5, 3.5):
    assert abs(pair_weight(k) / full - 1) < 2e-3      # f-sum rule
k_plasmon = brentq(lambda k: lindhard(k, k * v).real, 0.05, 1)
k_a, k_b = 2 * (v - kF), 2 * (v + kF)


def lindhard_integral(z, n):
    zk2 = lambda k: (z - n / (1 + (k * Lam) ** 2)) ** 2
    part = lambda ks: np.array([zk2(k) / k * pair_weight(k) for k in ks])
    return (gauss(part, 1e-3, k_plasmon) + gauss(part, k_a, k_b)
            + full * ion_log(z, n, Lam, k_plasmon, k_a))


unit_lindhard = lindhard_integral(1, 0)
Zeff_lindhard = np.sqrt(lindhard_integral(Z, N) / unit_lindhard)
L_lindhard = unit_lindhard / full
assert Q < Zeff_lindhard < Z
assert abs(Zeff_lindhard / Zeff - 1) < 0.02 and abs(L_lindhard / L - 1) < 0.05


# ---------------- impact-parameter picture ----------------
def Zb(b):
    return Q + N * (b / Lam) * bessel_k1(b / Lam)


for b in (0.5 * Lam, 2 * Lam):
    def side_force(x):
        r = np.hypot(x, b)
        pot = lambda s: Q / s + N * np.exp(-s / Lam) / s
        d = 1e-4 * r
        return -(pot(r + d) - pot(r - d)) / (2 * d) * b / r
    # x = b sinh(t) maps the whole straight path to a short range
    push = quad(lambda t: side_force(b*np.sinh(t)) * b*np.cosh(t), -18, 18,
                limit=300)[0]
    assert abs(push * b / 2 / Zb(b) - 1) < 1e-5
    outside = quad(lambda r: 4 * PI * r**2 * rho1(r / Lam) / Lam**3
                   * np.sqrt(1 - (b / r) ** 2), b, b + 40 * Lam, limit=300)[0]
    assert abs(Q + N * outside - Zb(b)) < 1e-5


def excess_b(bmin):
    return quad(lambda t: Zb(np.exp(t)) ** 2 - Q**2, np.log(bmin),
                np.log(40 * Lam), limit=300)[0]


def excess_k(ka, kb):
    return ion_log(Z, N, Lam, ka, kb) - Q**2 * np.log(kb / ka)


match = 2 * np.exp(-np.euler_gamma)
tiny = 1e-3 * Lam
assert abs(excess_b(tiny) / excess_k(1e-9, match / tiny) - 1) < 1e-4

# ---------------- where the excess comes from ----------------
k_split = 0.25 / Lam
share_excess = excess_k(k_split, k_hi) / excess_k(k_lo, k_hi)
share_point = np.log(k_hi / k_split) / L
assert share_excess > 0.8 and share_point < 0.5
Z_small, Z_large = z_eff(Z, N, Lam / 2), z_eff(Z, N, 2 * Lam)
assert Q < Z_small < Zeff < Z_large < Z
assert abs(z_eff(Z, N, 1e-5) - Q) < 1e-6 and abs(z_eff(Z, N, 1e5) - Z) < 1e-6
Z_hminus = z_eff(1, 2, cloud_length(1, 2))
assert Z_hminus < 1                                   # for N > Z, Zeff can fall below |Q|


# ---------------- Hartree-Fock checks ----------------
def uhf(atom, charge, spin, basis):
    mol = gto.M(atom=atom, charge=charge, spin=spin, basis=basis, verbose=0)
    mf = scf.UHF(mol)
    mf.kernel()
    assert mf.converged
    return mol, mf


mol_b3, hf_b3 = uhf("B 0 0 0", 3, 0, "cc-pvqz")
bind_1s = -hf_b3.mo_energy[0][0]
bind_2s = -uhf("B 0 0 0", 2, 1, "cc-pvqz")[1].mo_energy[0][1]
assert bind_2s < v**2 / 2 < bind_1s                   # binding-energy stripping rule gives B3+
r = np.linspace(1e-5, 8, 6001)
ao = mol_b3.eval_gto("GTOval_sph", np.c_[0 * r, 0 * r, r])
dm = hf_b3.make_rdm1()
rho_hf = np.einsum("pi,ij,pj->p", ao, dm[0] + dm[1], ao)
assert abs(np.trapezoid(4*PI*r**2*rho_hf, r) - N) < 1e-3 if hasattr(
    np, "trapezoid") else abs(np.trapz(4*PI*r**2*rho_hf, r) - N) < 1e-3
dr = r[1] - r[0]


def hf_form(k):
    return np.sum(4 * PI * r * rho_hf * np.sin(k * r) / k) * dr


hf_int = gauss(lambda t: np.array([(Z - hf_form(np.exp(s)))**2 for s in t]),
               np.log(k_lo), np.log(k_hi))
Zeff_hf = np.sqrt(hf_int / L)
assert abs(Zeff_hf / Zeff - 1) < 0.03

# silicon 2s and 2p electrons, excitation energy taken as orbital energy;
# the mean excitation energy is at least about twice that, so the added
# stopping comes out much too high
si = -uhf("Si 0 0 0", 0, 2, "cc-pvdz")[1].mo_energy[0]
shells = [(2, si[1]), (6, np.mean(si[2:5]))]
num, den = 4 * ion_log(Z, N, Lam, k_lo, k_hi), 4 * L
for count, bind in shells:
    ka, kb = limits(v, bind, 0.0)
    num += count * ion_log(Z, N, Lam, ka, kb)
    den += count * np.log(kb / ka)
Zeff_core = np.sqrt(num / den)
core_ratio = num / (4 * ion_log(Z, N, Lam, k_lo, k_hi)) - 1

# ---------------- nonlinear scattering from phase shifts ----------------
# screening length chosen so that the first-order point-charge log equals L
born_log = lambda s: 0.5 * (np.log(1 + s) - s / (1 + s))
s_fit = brentq(lambda s: born_log(s) - L, 1, 1e8)
screen = np.sqrt(s_fit) / (2 * v)


def transport_log(net, bound):
    """v^4/(4 pi) times the transport cross-section of an electron of speed v."""
    h, ell = 0.01, np.arange(231)
    rr = h * np.arange(1, int(12 * screen / h) + 1)
    pot = -(net * np.exp(-rr / screen) + bound * np.exp(-rr / Lam)) / rr
    cent = ell * (ell + 1.0)
    t_of = lambda i: np.minimum(
        h * h / 12 * (cent / rr[i] ** 2 + 2 * pot[i] - v**2), 0.5)
    inverse = 0.0
    for i in range(len(rr) - 1):                      # renormalized Numerov
        t = t_of(i)
        ratio = (2 + 10 * t) / (1 - t) - inverse
        inverse = 1 / ratio
    ratio = ratio * (1 - t) / (1 - t_of(len(rr) - 1))
    ra, rb = rr[-2], rr[-1]
    ja, jb = ra * spherical_jn(ell, v * ra), rb * spherical_jn(ell, v * rb)
    ya, yb = ra * spherical_yn(ell, v * ra), rb * spherical_yn(ell, v * rb)
    delta = np.arctan((ratio * ja - jb) / (ratio * ya - yb))
    return v**2 * np.sum((ell[:-1] + 1) * np.sin(delta[:-1] - delta[1:]) ** 2)


born_ion = quad(lambda q: (Q * q**2 / (q**2 + screen**-2)
                           + N * q**2 / (q**2 + Lam**-2)) ** 2 / q, 0, 2 * v)[0]
weak = 0.02                                           # weak-coupling check
assert abs(transport_log(weak * Q, weak * N) / weak**2 / born_ion - 1) < 0.02
T_ion, T_point, T_unit = (transport_log(Q, N), transport_log(Q, 0),
                          transport_log(1, 0))
assert T_ion > T_point                                # penetration still adds

# ---------------- output ----------------
p = print
p(f"ion: boron-11, Z = {Z}, N = {N}, Q = {Q}, mass {mass_u} u")
p(f"ion energy: {energy_MeV:.1f} MeV")
p(f"speed v: {v:.3f} atomic units")
p(f"energy of an electron at speed v: {v**2/2*HARTREE_EV:.1f} eV")
p(f"same with Fermi speed added: {(v+kF)**2/2*HARTREE_EV:.1f} eV")
p(f"HF binding, 2s of B2+: {bind_2s*HARTREE_EV:.1f} eV")
p(f"HF binding, 1s of B3+: {bind_1s*HARTREE_EV:.1f} eV")
p(f"silicon lattice parameter: {lattice_nm:.4f} nm")
p(f"valence density: {density/BOHR_NM**3:.1f} per nm3 = {density:.5f} a.u.")
p(f"plasmon energy: {wp*HARTREE_EV:.2f} eV = {wp:.4f} a.u.")
p(f"Fermi wavenumber kF: {kF:.4f} a.u.")
p(f"kinetic coefficient c: {c_kin:.5f}")
p(f"repulsion weight w found: {w_ee:.4f} (4/7 = {4/7:.4f})")
p(f"cloud length Lam: {Lam:.4f} a.u. = {Lam*BOHR_NM:.5f} nm")
p(f"k1, k2: {k_lo:.4f}, {k_hi:.4f} a.u.")
p(f"L = ln(k2/k1): {L:.4f}")
p(f"u1, u2: {(k_lo*Lam)**2:.6f}, {(k_hi*Lam)**2:.4f}")
p(f"Z_k at k1, k2: {Zk(k_lo):.4f}, {Zk(k_hi):.4f}")
p(f"excess integral: {excess_k(k_lo, k_hi):.4f}")
p(f"Zeff^2: {Zeff**2:.4f}")
p(f"Zeff: {Zeff:.4f}")
p(f"stopping, ion: {S_ion:.1f} eV/nm")
p(f"stopping, point charge Q: {S_point:.1f} eV/nm")
p(f"stopping ratio ion/point Q: {S_ion/S_point:.4f}")
for x in (0.5, 1, 2, 4):
    p(f"Z_b at b = {x} Lam: {Zb(x*Lam):.4f}")
p(f"b matched to k2: {match/k_hi/Lam:.3f} Lam")
p(f"excess integral from b picture: {excess_b(match/k_hi):.3f}")
p(f"split wavenumber 1/(4 Lam): {k_split:.3f} a.u.")
p(f"share of excess above split: {100*share_excess:.1f} %")
p(f"share of point stopping above split: {100*share_point:.1f} %")
p(f"Zeff with Lam/2, 2 Lam: {Z_small:.4f}, {Z_large:.4f}")
for e in (2.0, 6.0):
    p(f"Zeff at {e:.0f} MeV, same N: "
      f"{z_eff(Z, N, Lam, *limits(speed(e), wp, beta2)):.4f}")
for n in (1, 3):
    p(f"Zeff for N = {n}, Q = {Z-n}: {z_eff(Z, n, cloud_length(Z, n)):.4f}")
p(f"negative ion Z=1, N=2, same v: Zeff = {Z_hminus:.4f}")
p(f"Lindhard medium: L = {L_lindhard:.4f}, Zeff = {Zeff_lindhard:.4f}")
p(f"HF form factor of B3+: Zeff = {Zeff_hf:.4f}")
p(f"Si HF binding 2s, 2p: {si[1]*HARTREE_EV:.0f}, "
  f"{np.mean(si[2:5])*HARTREE_EV:.0f} eV")
p(f"Si 2s+2p added (overestimate): stopping +{100*core_ratio:.0f} %")
p(f"Si 2s+2p added (rough): Zeff = {Zeff_core:.3f}")
p(f"coupling Q/v: {Q/v:.3f}")
p(f"screening length, phase shifts: {screen:.3f} a.u.")
p(f"first-order log, screened ion: {born_ion:.3f}")
p(f"phase-shift log, ion: {T_ion:.3f}")
p(f"phase-shift log, point Q: {T_point:.3f}")
p(f"phase-shift log, unit charge: {T_unit:.3f}")
p(f"phase shifts, ratio ion/point Q: {T_ion/T_point:.4f}")
p(f"phase shifts, ion vs unit charge: Zeff = {np.sqrt(T_ion/T_unit):.3f}")
p(f"phase shifts, point Q vs unit: Zeff = {np.sqrt(T_point/T_unit):.3f}")
p("all tests passed")
```

Printed output:

```
ion: boron-11, Z = 5, N = 2, Q = 3, mass 11.009 u
ion energy: 3.0 MeV
speed v: 3.315 atomic units
energy of an electron at speed v: 149.5 eV
same with Fermi speed added: 248.3 eV
HF binding, 2s of B2+: 37.8 eV
HF binding, 1s of B3+: 259.7 eV
silicon lattice parameter: 0.5431 nm
valence density: 199.8 per nm3 = 0.02960 a.u.
plasmon energy: 16.60 eV = 0.6099 a.u.
Fermi wavenumber kF: 0.9570 a.u.
kinetic coefficient c: 0.24005
repulsion weight w found: 0.5714 (4/7 = 0.5714)
cloud length Lam: 0.1617 a.u. = 0.00855 nm
k1, k2: 0.1889, 6.4588 a.u.
L = ln(k2/k1): 3.5322
u1, u2: 0.000932, 1.0902
Z_k at k1, k2: 3.0019, 4.0432
excess integral: 4.8494
Zeff^2: 10.3729
Zeff: 3.2207
stopping, ion: 637.9 eV/nm
stopping, point charge Q: 553.4 eV/nm
stopping ratio ion/point Q: 1.1525
Z_b at b = 0.5 Lam: 4.6564
Z_b at b = 1 Lam: 4.2038
Z_b at b = 2 Lam: 3.5595
Z_b at b = 4 Lam: 3.0999
b matched to k2: 1.075 Lam
excess integral from b picture: 5.084
split wavenumber 1/(4 Lam): 1.546 a.u.
share of excess above split: 92.5 %
share of point stopping above split: 40.5 %
Zeff with Lam/2, 2 Lam: 3.0699, 3.5123
Zeff at 2 MeV, same N: 3.1797
Zeff at 6 MeV, same N: 3.2993
Zeff for N = 1, Q = 4: 4.0490
Zeff for N = 3, Q = 2: 2.5310
negative ion Z=1, N=2, same v: Zeff = 0.6838
Lindhard medium: L = 3.5319, Zeff = 3.2238
HF form factor of B3+: Zeff = 3.2182
Si HF binding 2s, 2p: 168, 116 eV
Si 2s+2p added (overestimate): stopping +98 %
Si 2s+2p added (rough): Zeff = 3.336
coupling Q/v: 0.905
screening length, phase shifts: 8.502 a.u.
first-order log, screened ion: 36.823
phase-shift log, ion: 32.713
phase-shift log, point Q: 27.851
phase-shift log, unit charge: 3.495
phase shifts, ratio ion/point Q: 1.1746
phase shifts, ion vs unit charge: Zeff = 3.059
phase shifts, point Q vs unit: Zeff = 2.823
all tests passed
```
